# Why Trap Filling Lowers Field-Effect Mobility Below Hall Mobility: verification in Python

```python
"""
Result under test: in a channel whose mobile electrons all have drift mobility
mu0, a quasi-static gate sweep gives
    mu_FE / mu_Hall = Cq / (Cq + Ct + C),
Cq = d(free density)/d(zeta), Ct = d(trapped density)/d(zeta), C = gate
capacitance per area, zeta = Fermi level measured from the band edge.
Program units: eV, V, densities in 1e12 cm^-2, capacitances (divided by the
elementary charge) in 1e12 cm^-2 per V. Material parameters are rough values
in the regime of monolayer MoS2 on SiO2.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import expit, xlogy

BOHR_NM = sc.value("Bohr radius") * 1e9
HARTREE = sc.value("Hartree energy in eV")
KB = sc.k / sc.e
AREA_UNIT = 1e14 / BOHR_NM**2 / 1e12   # one per bohr^2, in 1e12 cm^-2

TEMP = 300.0
KT = KB * TEMP
MASS, STATES = 0.5, 4
KAPPA, THICK = 3.9, 30.0               # oxide permittivity, thickness in nm
MU0 = 100.0                            # cm2/Vs
N_TRAP, TAIL = 5.0, 0.10               # total traps, decay energy in eV

c_ox = KAPPA / (4 * np.pi * THICK / BOHR_NM) * AREA_UNIT / HARTREE
d0 = STATES * MASS / (2 * np.pi) * AREA_UNIT / HARTREE


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


band_e, band_w = gauss(0.0, 1.5, 300)
trap_e, trap_w = gauss(-2.0, 0.0, 400)
trap_w = trap_w * np.exp(trap_e / TAIL) / TAIL


def free(z, kt=KT, blur=0.0):
    """Mobile density; blur averages two band edges, at +blur and -blur."""
    if blur == 0.0:
        return d0 * kt * np.logaddexp(0.0, z / kt)
    return 0.5 * (free(z + blur, kt) + free(z - blur, kt))


def trapped(z, kt=KT, total=N_TRAP, shift=0.0):
    return total * (trap_w @ expit((z + shift - trap_e) / kt))


def level(v, kt=KT, total=N_TRAP, shift=0.0, blur=0.0, frozen=None):
    """Fermi level at gate voltage v; frozen fixes the trapped density."""
    def imbalance(z):
        nt = trapped(z, kt, total, shift) if frozen is None else frozen
        return z + (free(z, kt, blur) + nt) / c_ox - v
    return brentq(imbalance, -3.0, 2.0, xtol=1e-13, rtol=1e-14)


def density(v, **model):
    z = level(v, **model)
    return free(z, model.get("kt", KT), model.get("blur", 0.0))


def reading(v, **model):
    """mu_FE/mu0 from the numerical slope of the transfer curve."""
    h = 1e-3
    return (density(v + h, **model) - density(v - h, **model)) / (2*h*c_ox)


def capacitances(z):
    f = expit((z - trap_e) / KT)
    return d0 * expit(z / KT), N_TRAP * (trap_w @ (f * (1 - f))) / KT


def hall(eta, power, omega):
    """Integrate velocity histories on cyclotron orbits (kT = mass = 1).
    Collision time = energy**power. Returns n*R_H and mu_Hall/mu_drift."""
    e, w = gauss(0.0, 45.0, 200)
    f = expit(eta - e)
    n = w @ f
    tau = e**power
    angle = 2 * np.pi * np.arange(16) / 16
    u, wu = np.polynomial.laguerre.laggauss(40)
    past = angle[None, :, None] - omega * tau[:, None, None] * u
    px = np.mean(np.cos(angle) * (np.cos(past) @ wu), axis=1)
    py = np.mean(np.cos(angle) * (np.sin(past) @ wu), axis=1)
    weight = w * f * (1 - f) * 2 * e * tau
    sxx, sxy = weight @ px, abs(weight @ py)
    r_hall = sxy / (omega * (sxx**2 + sxy**2))
    drift = 0.5 * np.sum(weight) / n
    return n * r_hall, sxy / (omega * sxx) / drift


# Density of states by counting plane waves in a periodic box; oxide in SI.
side, top = 400e-9, 0.2
step = 2 * np.pi / side
i = np.arange(-250, 251)
energy = (sc.hbar * step)**2 * (i[:, None]**2 + i**2) / (2*MASS*sc.m_e*sc.e)
counted = STATES * np.sum(energy < top) / side**2 / top * 1e-16
assert abs(counted / d0 - 1) < 0.01
c_si = KAPPA * sc.epsilon_0 / (THICK * 1e-9) / sc.e * 1e-16
assert abs(c_si / c_ox - 1) < 1e-6

# Mobile density from its definition, and both capacitances from slopes.
for z in (-0.15, -0.05, 0.02):
    direct = d0 * (band_w @ expit((z - band_e) / KT))
    assert abs(direct / free(z) - 1) < 1e-8
    h = 1e-5
    cq, ct = capacitances(z)
    assert abs((free(z+h) - free(z-h)) / (2*h) / cq - 1) < 1e-5
    assert abs((trapped(z+h) - trapped(z-h)) / (2*h) / ct - 1) < 1e-5

# Charge balance must minimise free energy over all individual occupations.
V_REF = 7.0
all_e = np.concatenate([band_e, trap_e])
all_w = np.concatenate([d0 * band_w, N_TRAP * trap_w])


def free_energy(f):
    q = all_w @ f
    entropy_part = KT * (xlogy(f, f) + xlogy(1 - f, 1 - f))
    return all_w @ (all_e*f + entropy_part) + q*q/(2*c_ox) - V_REF*q


occ = expit((level(V_REF) - all_e) / KT)
rng = np.random.default_rng(3)
for _ in range(5):
    change = occ * (1 - occ) * rng.random(occ.size)
    eps = 1e-3
    up, down = free_energy(occ + eps*change), free_energy(occ - eps*change)
    scale = V_REF * (all_w @ change)
    assert abs(up - down) / (2 * eps) < 1e-5 * scale
    assert up + down - 2 * free_energy(occ) > 0

# Transfer curve against the capacitance formula, Hall mobility alongside.
rows = []
for v in (3.0, 5.0, 7.0, 9.0):
    z = level(v)
    cq, ct = capacitances(z)
    fe = reading(v)
    assert abs(fe / (cq / (cq + ct + c_ox)) - 1) < 1e-4
    n_rh, mu_ratio = hall(z / KT, 0, 0.2)
    assert abs(n_rh - 1) < 1e-6 and abs(mu_ratio - 1) < 1e-6
    assert fe < mu_ratio
    rows.append((v, z, free(z), trapped(z), cq, ct, MU0*fe, MU0*mu_ratio))

# Remove or freeze the traps: only the small band-filling loss may remain.
z_ref = level(V_REF)
n_ref, nt_ref = free(z_ref), trapped(z_ref)
cq_ref, ct_ref = capacitances(z_ref)
fe_ref = reading(V_REF)
fe_frozen = reading(V_REF, frozen=nt_ref)
fe_clean = reading(V_REF, total=0.0)
assert abs(fe_frozen - cq_ref / (cq_ref + c_ox)) < 1e-4
assert fe_clean > 0.95 and fe_frozen > 0.95 and fe_ref < 0.9

# Triangular sweep with traps relaxing towards equilibrium.
V_LOW, V_HIGH, V_LOOK, LEG = 5.0, 9.0, 8.5, 800


def sweep(tau):
    """Readings at V_LOOK, rising and falling; tau in units of one leg."""
    ramp = np.linspace(V_LOW, V_HIGH, LEG + 1)
    path = np.concatenate([ramp, ramp[::-1][1:]])
    dt = 1.0 / LEG
    nt = trapped(level(V_LOW))
    n = [free(level(V_LOW, frozen=nt))]
    for v_old, v_new in zip(path[:-1], path[1:]):
        k1 = (trapped(level(v_old, frozen=nt)) - nt) / tau
        guess = nt + dt * k1
        k2 = (trapped(level(v_new, frozen=guess)) - guess) / tau
        nt += 0.5 * dt * (k1 + k2)
        n.append(free(level(v_new, frozen=nt)))
    slope = np.diff(n) / np.diff(path) / c_ox
    mid = 0.5 * (path[1:] + path[:-1])
    rising = np.interp(V_LOOK, mid[:LEG], slope[:LEG])
    falling = np.interp(V_LOOK, mid[LEG:][::-1], slope[LEG:][::-1])
    return rising, falling


sweeps = {tau: sweep(tau) for tau in (0.01, 1.0, 100.0)}
quasi = reading(V_LOOK)
stuck = reading(V_LOOK, frozen=trapped(level(V_LOW)))
assert max(abs(x - quasi) for x in sweeps[0.01]) < 0.02
assert max(abs(x - stuck) for x in sweeps[100.0]) < 0.01
assert sweeps[1.0][0] < 1 < sweeps[1.0][1]

# Sizes of some neglected effects, for the example and assumed extra inputs.
V_DS = 0.1
fe_drain = (density(V_REF) - density(V_REF - V_DS)) / (c_ox * V_DS)
LENGTH_UM, CONTACT = 10.0, 10.0        # um; both contacts, kOhm um
sheet = 1e-3 / (sc.e * n_ref * 1e12 * MU0)          # kOhm per square
contact_factor = (sheet*LENGTH_UM / (sheet*LENGTH_UM + CONTACT))**2
fe_hot = reading(V_REF, kt=KB * 350.0)
fe_spin = reading(V_REF, shift=KT * np.log(2))
tau_s = MU0 * 1e-4 * MASS * sc.m_e / sc.e
blur = sc.hbar / (2 * tau_s) / sc.e
fe_blur = reading(V_REF, blur=blur)
VALLEY_GAP, VALLEY_WEIGHT = 0.2, 6 * 0.8            # eV; states times mass
z_top = level(V_HIGH)
upper = (VALLEY_WEIGHT / (STATES * MASS)
         * free(z_top - VALLEY_GAP) / free(z_top))
CENTROID, KAPPA_CH = 0.33, 6.0                      # nm; channel permittivity
centroid_loss = 1 - 1 / (1 + CENTROID / KAPPA_CH * KAPPA / THICK)
assert abs(hall(-8.0, 1, 0.01)[0] - 1.5) < 0.01
hall_factor = hall(z_ref / KT, 1, 0.01)[0]
field = (V_HIGH - z_top) / THICK                    # V/nm
BARRIER, OX_MASS = 3.2, 0.4
x, w = gauss(0.0, BARRIER / field, 200)
decay = np.sqrt(2 * OX_MASS * (BARRIER - field * x) / HARTREE)
log_tunnel = -2 * (w @ decay) / BOHR_NM / np.log(10)
assert BARRIER / field < THICK

print(f"temperature {TEMP:.0f} K, kT {KT:.5f} eV")
print(f"mass {MASS} m_e, spin-valley states {STATES}")
print(f"oxide {THICK:.0f} nm, permittivity {KAPPA}")
print(f"traps {N_TRAP:.1f}e12 cm^-2, tail energy {TAIL:.2f} eV")
print(f"drift mobility mu0 {MU0:.0f} cm2/Vs")
print(f"C/e {c_ox:.4f}e12 cm^-2/V")
print(f"D0 {d0:.1f}e12 cm^-2/eV, box count {counted:.1f}e12")
print("table units: V, eV, 1e12 cm^-2 (n, nt),")
print("  1e12 cm^-2/V (Cq, Ct), cm2/Vs (mobilities)")
print("  V   zeta      n      nt     Cq     Ct    muFE  muHall")
for r in rows:
    print("%4.1f %7.4f %6.3f %6.3f %6.2f %6.2f %6.2f %6.2f" % r)
print(f"at {V_REF:.0f} V: dnt/dn {ct_ref/cq_ref:.4f}")
print(f"  C/Cq {c_ox/cq_ref:.4f}, muFE/muHall {fe_ref:.4f}")
print(f"  ratio with these traps frozen {fe_frozen:.4f}")
print(f"  ratio with no traps {fe_clean:.4f}")
print(f"sweep {V_LOW:.0f}-{V_HIGH:.0f}-{V_LOW:.0f} V, read at {V_LOOK} V")
print(f"  quasi-static muFE/mu0 {quasi:.4f}")
for tau, (rising, falling) in sweeps.items():
    print(f"  trap time/leg time {tau:g}: up {rising:.4f}, "
          f"down {falling:.4f}")
print(f"neglected effects, muFE/mu0 at {V_REF:.0f} V unless stated")
print(f"  drain bias {V_DS} V: {fe_drain:.4f}")
print(f"  temperature 350 K: {fe_hot:.4f}")
print(f"  trap spin degeneracy 2: {fe_spin:.4f}")
print(f"  collision time {tau_s*1e15:.1f} fs")
print(f"  average of two band edges at +-{blur:.4f} eV: {fe_blur:.4f}")
print(f"  sheet resistance {sheet:.2f} kOhm per square")
print(f"  length {LENGTH_UM:.0f} um, contacts {CONTACT:.0f} kOhm um")
print(f"  two-terminal reading factor {contact_factor:.4f}")
print(f"  upper valleys at {VALLEY_GAP} eV, {V_HIGH:.0f} V gate:")
print(f"    population relative to lower valleys {upper:.2e}")
print(f"  centroid {CENTROID} nm: gate capacitance loss {100*centroid_loss:.2f} %")
print(f"  Hall factor if collision time ~ energy {hall_factor:.3f}")
print(f"  oxide field at {V_HIGH:.0f} V {field*10:.2f} MV/cm")
print(f"  barrier {BARRIER} eV, oxide mass {OX_MASS} m_e")
print(f"  log10 tunnelling probability {log_tunnel:.1f}")
print("tests ok")
```

Running it gives:

```
temperature 300 K, kT 0.02585 eV
mass 0.5 m_e, spin-valley states 4
oxide 30 nm, permittivity 3.9
traps 5.0e12 cm^-2, tail energy 0.10 eV
drift mobility mu0 100 cm2/Vs
C/e 0.7184e12 cm^-2/V
D0 417.7e12 cm^-2/eV, box count 417.8e12
table units: V, eV, 1e12 cm^-2 (n, nt),
  1e12 cm^-2/V (Cq, Ct), cm2/Vs (mobilities)
  V   zeta      n      nt     Cq     Ct    muFE  muHall
 3.0 -0.1007  0.218  2.010   8.34  19.10  29.62 100.00
 5.0 -0.0648  0.848  2.791  31.55  24.13  55.94 100.00
 7.0 -0.0446  1.769  3.292  63.12  25.37  70.76 100.00
 9.0 -0.0309  2.851  3.637  96.94  24.76  79.19 100.00
at 7 V: dnt/dn 0.4019
  C/Cq 0.0114, muFE/muHall 0.7076
  ratio with these traps frozen 0.9887
  ratio with no traps 0.9954
sweep 5-9-5 V, read at 8.5 V
  quasi-static muFE/mu0 0.7746
  trap time/leg time 0.01: up 0.7738, down 0.7754
  trap time/leg time 1: up 0.8082, down 1.1239
  trap time/leg time 100: up 0.9903, down 0.9968
neglected effects, muFE/mu0 at 7 V unless stated
  drain bias 0.1 V: 0.7048
  temperature 350 K: 0.7158
  trap spin degeneracy 2: 0.6733
  collision time 28.4 fs
  average of two band edges at +-0.0116 eV: 0.7095
  sheet resistance 35.28 kOhm per square
  length 10 um, contacts 10 kOhm um
  two-terminal reading factor 0.9456
  upper valleys at 0.2 eV, 9 V gate:
    population relative to lower valleys 1.20e-03
  centroid 0.33 nm: gate capacitance loss 0.71 %
  Hall factor if collision time ~ energy 1.469
  oxide field at 9 V 3.01 MV/cm
  barrier 3.2 eV, oxide mass 0.4 m_e
  log10 tunnelling probability -35.7
tests ok
```
